# Matching two unequal chains through their interface hopping: a numerical check

```python
"""Transmission between two semi-infinite tight-binding chains.

Result under test: with hoppings -t_left, -t_right, interface hopping -t_c,
equal site energies (zero) and x = t_c^2/(t_left*t_right), the band-centre
transmission is 4x/(1+x)^2, equal to one only for t_c = sqrt(t_left*t_right).
At energy E = -2 t_left cos k = -2 t_right cos q it is
4 sin k sin q / (x + 1/x - 2 cos(k+q)).
Energies are in eV; times are in hbar/eV; lengths are counted in sites.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar


def formula(energy, t_left, t_right, t_c, offset=0.0):
    """Derived transmission; offset is the site energy of the right chain."""
    k = np.arccos(-energy / (2 * t_left))
    q = np.arccos(-(energy - offset) / (2 * t_right))
    x = t_c**2 / (t_left * t_right)
    return 4 * np.sin(k) * np.sin(q) / (x + 1 / x - 2 * np.cos(k + q))


def green(energy, t_left, t_right, bonds, sites=None, offset=0.0, extra=()):
    """Transmission and scattering state of a finite region between leads.

    The first site belongs to the left chain, the last to the right chain.
    extra lists additional couplings (i, j, hopping).
    """
    size = len(bonds) + 1
    h = np.zeros((size, size), complex)
    if sites is not None:
        h += np.diag(sites)
    for i, hop in enumerate(bonds):
        h[i, i + 1] = h[i + 1, i] = -hop
    for i, j, hop in extra:
        h[i, j] = h[j, i] = -hop
    shifted = energy - offset
    gamma_l = np.sqrt(4 * t_left**2 - energy**2)
    gamma_r = np.sqrt(4 * t_right**2 - shifted**2)
    h[0, 0] += energy / 2 - 0.5j * gamma_l
    h[-1, -1] += shifted / 2 - 0.5j * gamma_r
    source = np.zeros(size, complex)
    source[0] = 1.0
    column = np.linalg.solve(energy * np.eye(size) - h, source)
    return gamma_l * gamma_r * abs(column[-1])**2, column


def contact(energy, t_left, t_right, t_c):
    return green(energy, t_left, t_right, [t_left, t_c, t_right])[0]


def packet(t_left, t_right, t_c, k0, width=40.0):
    """Probability that a wave packet crosses, and the formula's average."""
    n_left, n_right, start, time = 600, 300, -250, 130.0
    n = np.arange(-n_left + 1, n_right + 1)
    bonds = np.where(n[:-1] < 0, t_left, t_right).astype(float)
    bonds[n[:-1] == 0] = t_c
    values, vectors = eigh_tridiagonal(np.zeros(len(n)), -bonds)
    psi = np.exp(-(n - start)**2 / (4 * width**2) + 1j * k0 * n)
    psi /= np.linalg.norm(psi)
    psi = vectors @ (np.exp(-1j * values * time) * (vectors.T @ psi))
    crossed = np.sum(abs(psi[n >= 1])**2)
    k = k0 + np.linspace(-6, 6, 1201) / (2 * width)
    weight = np.exp(-2 * width**2 * (k - k0)**2)
    t_k = formula(-2 * t_left * np.cos(k), t_left, t_right, t_c)
    return crossed, np.sum(weight * t_k) / np.sum(weight)


# Worked example: round model parameters
tl, tr, temperature = 2.0, 0.5, 300.0
matched = np.sqrt(tl * tr)
kt = const.k * temperature / const.e
g0 = 2 * const.e**2 / const.h

# Time-dependent propagation against the scattering formula
packets = []
for tc, k0 in [(matched, np.pi / 2), (tr, np.pi / 2),
               (1.25, np.arccos(0.15))]:
    crossed, expected = packet(tl, tr, tc, k0)
    assert abs(crossed - expected) < 1e-4  # finite packet tails and time
    packets.append((tc, -2 * tl * np.cos(k0), crossed, expected))

# Green function against the formula, at and away from the band centre
for a, b, c in [(2.0, 0.5, 1.0), (1.3, 0.9, 0.4), (0.7, 1.9, 2.2)]:
    x = c**2 / (a * b)
    assert abs(contact(0.0, a, b, c) - 4 * x / (1 + x)**2) < 1e-12
    for e in np.linspace(-1.8, 1.8, 13) * min(a, b):
        assert abs(contact(e, a, b, c) - formula(e, a, b, c)) < 1e-11

# The best interface hopping, found numerically, at several energies
best = []
for a, b, e in [(tl, tr, 0.0), (tl, tr, 0.6), (1.3, 0.9, -1.1)]:
    found = minimize_scalar(lambda c: -contact(e, a, b, c),
                            bounds=(0.05, 4.0), method="bounded",
                            options={"xatol": 1e-9})
    assert abs(found.x - np.sqrt(a * b)) < 1e-5  # flat maximum
    if e == 0.0:
        assert abs(found.fun + 1) < 1e-10
    else:
        assert -found.fun < 1 - 1e-3
    best.append((a, b, e, found.x, -found.fun))

# Density step at perfect transmission and the signed reflection amplitude
state = green(0.0, tl, tr, [tl, matched, tr])[1]
density_ratio = abs(state[2] / state[1])**2
assert abs(density_ratio - tl / tr) < 1e-12
state = green(0.0, tl, tr, [tl, tr, tr])[1]
x = tr**2 / (tl * tr)
r = (1 - x) / (1 + x)
standing_ratio = abs(state[1] / state[0])**2
assert abs(standing_ratio - ((1 + r) / (1 - r))**2) < 1e-10

# Quadratic loss near the band centre
curvature = (1 / tl - 1 / tr)**2 / 16
small = 0.02
assert abs((1 - contact(small, tl, tr, matched))
           / (curvature * small**2) - 1) < 2e-3  # next order in E^2

# Neglected effects, each applied alone to the matched contact
energies = np.linspace(-0.6, 0.6, 2401)
thermal_weight = 1 / (4 * kt * np.cosh(energies / (2 * kt))**2)
losses = np.array([1 - contact(e, tl, tr, matched) for e in energies])
thermal_loss = np.sum(losses * thermal_weight) * (energies[1] - energies[0])
thermal_estimate = curvature * np.pi**2 * kt**2 / 3
assert abs(thermal_loss / thermal_estimate - 1) < 0.03  # higher orders

shift = 0.3
t_offset = green(0.0, tl, tr, [tl, matched, tr],
                 [0, 0, shift, shift], offset=shift)[0]
assert abs(t_offset - formula(0.0, tl, tr, matched, shift)) < 1e-12
t_dipole = green(0.0, tl, tr, [tl, matched, tr], [0, shift, -shift, 0])[0]
second = 0.1
t_second = green(0.0, tl, tr, [tl, matched, tr],
                 extra=[(0, 2, second), (1, 3, second)])[0]
delta, pairs = 0.05, 10
alternating = [tr * (1 + delta), tr * (1 - delta)] * pairs
t_alternating = green(0.0, tl, tr, [matched] + alternating)[0]
x_alt = ((1 - delta) / (1 + delta))**(2 * pairs)
assert abs(t_alternating - 4 * x_alt / (1 + x_alt)**2) < 1e-11

print(f"left hopping t_L = {tl:.2f} eV, right hopping t_R = {tr:.2f} eV")
print(f"matched interface hopping = {matched:.4f} eV")
print(f"conductance quantum with spin 2e^2/h = {g0 * 1e6:.3f} microsiemens")
print("band centre: t_c (eV), x, r, T, conductance (microsiemens)")
for tc in [tr, matched, (tl + tr) / 2, tl]:
    x = tc**2 / (tl * tr)
    t0 = contact(0.0, tl, tr, tc)
    print(f"  {tc:.2f}  {x:.4f}  {(1-x)/(1+x):+.4f}  {t0:.4f}"
          f"  {t0 * g0 * 1e6:.2f}")
print(f"matched: density right/left = {density_ratio:.4f}")
print(f"t_c = t_R: density site 0 / site -1 = {standing_ratio:.4f}")
print("matched contact off centre: E (eV), T, loss 1-T, quadratic estimate")
for e in [0.1, 0.3, 0.6]:
    te = contact(e, tl, tr, matched)
    print(f"  {e:.1f}  {te:.5f}  {1-te:.5f}  {curvature*e**2:.5f}")
print(f"coefficient of E^2 in the loss = {curvature:.6f} per eV^2")
print("wave packets: t_c (eV), mean E (eV), crossed, formula average")
for tc, e, crossed, expected in packets:
    print(f"  {tc:.2f}  {e:+.2f}  {crossed:.6f}  {expected:.6f}")
print("numerical optimum: t_L, t_R, E, best t_c (all eV), T there")
for a, b, e, c, t0 in best:
    print(f"  {a:.2f}  {b:.2f}  {e:+.2f}  {c:.5f}  {t0:.6f}")
print("neglected effects, each alone, matched contact:")
print(f"  temperature {temperature:.0f} K, kT = {kt:.5f} eV")
print(f"  thermal loss = {thermal_loss:.3e}, estimate {thermal_estimate:.3e}")
print(f"  right band offset {shift:.2f} eV: T = {t_offset:.4f}")
print(f"  interface dipole +/-{shift:.2f} eV: T = {t_dipole:.4f}")
print(f"  two equal second-neighbour hoppings {second:.2f} eV: T = {t_second:.4f}")
print(f"  bond alternation delta = {delta:.2f}, {pairs} pairs:"
      f" x = {x_alt:.4f}, T = {t_alternating:.4f}")
print("no test failed")
```

It prints:

```
left hopping t_L = 2.00 eV, right hopping t_R = 0.50 eV
matched interface hopping = 1.0000 eV
conductance quantum with spin 2e^2/h = 77.481 microsiemens
band centre: t_c (eV), x, r, T, conductance (microsiemens)
  0.50  0.2500  +0.6000  0.6400  49.59
  1.00  1.0000  +0.0000  1.0000  77.48
  1.25  1.5625  -0.2195  0.9518  73.75
  2.00  4.0000  -0.6000  0.6400  49.59
matched: density right/left = 4.0000
t_c = t_R: density site 0 / site -1 = 16.0000
matched contact off centre: E (eV), T, loss 1-T, quadratic estimate
  0.1  0.99858  0.00142  0.00141
  0.3  0.98639  0.01361  0.01266
  0.6  0.93001  0.06999  0.05062
coefficient of E^2 in the loss = 0.140625 per eV^2
wave packets: t_c (eV), mean E (eV), crossed, formula average
  1.00  -0.00  0.999646  0.999646
  0.50  -0.00  0.639548  0.639548
  1.25  -0.60  0.876083  0.876083
numerical optimum: t_L, t_R, E, best t_c (all eV), T there
  2.00  0.50  +0.00  1.00000  1.000000
  2.00  0.50  +0.60  1.00000  0.930009
  1.30  0.90  -1.10  1.08167  0.983383
neglected effects, each alone, matched contact:
  temperature 300 K, kT = 0.02585 eV
  thermal loss = 3.115e-04, estimate 3.092e-04
  right band offset 0.30 eV: T = 0.9764
  interface dipole +/-0.30 eV: T = 0.8752
  two equal second-neighbour hoppings 0.10 eV: T = 0.9999
  bond alternation delta = 0.05, 10 pairs: x = 0.1351, T = 0.4194
no test failed
```
